Dear Clara,

For the deep traps that you fit in Cu(In,Ga)Se₂ admittance spectra, here is a model in which the prefactor of the emission rate grows with the activation enthalpy. If a trap must collect n quanta ħω out of N available ones, with N ≫ n ≫ 1, then across a family of traps centred on n₀ the logarithm of the prefactor grows almost linearly with ΔH, with slope 1/E_MN, where

E_MN = ħω / ln(N/n₀),

and the rates of the family cross near T = E_MN/k. I derive this twice, first by counting and then by kinetics.

THE MODEL

N vibrational modes surround each trap. All have the same quantum ħω, and each can hand the trap one quantum at most. A trap with activation enthalpy ΔH = nħω emits its carrier after n modes have done so. The members of the family share N, ω and an attempt rate ν₀, and differ in n. I write k for Boltzmann's constant, ln for the natural logarithm, and e_n for the emission rate that you have extracted from the capacitance step.

FIRST ROUTE: COUNTING

Take the activated rate law

e_n = ν₀ exp(−ΔG/kT), with ΔG = ΔH − TΔS.

The starting state, with no quantum handed over, is one arrangement. The activated state can be made in as many ways as one can choose n modes out of N:

K_n = N! / [n! (N−n)!], so ΔS = k ln K_n.

The prefactor is therefore ν₀K_n. Stirling's formula, ln m! ≈ m ln m − m, gives

ΔS/k ≈ N ln N − n ln n − (N−n) ln(N−n)
= n ln(N/n) − (N−n) ln(1−n/N).

For N ≫ n the last logarithm is −n/N to leading order, so the last term contributes +n. Hence

ΔS ≈ k n [1 + ln(N/n)].

A plot of ln(prefactor) against ΔH compares one trap with another, so its slope is the derivative of this entropy and not the ratio ΔS/ΔH. Differentiating the logarithm yields −1, which cancels the 1 in the bracket:

d(ΔS/k)/dn = ln(N/n).

The second derivative is −1/n. Around the middle n₀ of the family,

ln K_n ≈ ln K_n₀ + (n−n₀) ln(N/n₀) − (n−n₀)²/(2n₀).

The quadratic term is smaller than the linear one by the factor |n−n₀| / [2n₀ ln(N/n₀)]. Where this factor is small, the plot is almost straight. With n−n₀ = (ΔH−ΔH₀)/ħω the linear term is (ΔH−ΔH₀)/E_MN, and the rates obey

ln(e_n/e_n₀) ≈ (ΔH−ΔH₀) (1/E_MN − 1/kT).

The right-hand side vanishes for every member at kT = E_MN. Below that temperature the deeper trap is the slower one, and above it the deeper trap is the faster one.

The ratio ΔS/ΔH has a different meaning. It gives the temperature ħω/{k[1 + ln(N/n)]} at which a single trap reaches e_n = ν₀. This lies below the crossing temperature, because its denominator is larger.

SECOND ROUTE: A LADDER IN DETAILED BALANCE

Now forget entropy and follow the trap as it collects quanta one at a time. Let p_m be the probability that m modes have handed over their quantum, and let x = exp(−ħω/kT). Each mode that still has its quantum to give does so at a rate ax, and each quantum already given returns at a rate a. Detailed balance for one mode fixes the ratio x of these two rates. On rung m there are N−m modes left to give, and on rung m+1 there are m+1 quanta that can return. Zero net flow between the two rungs requires

p_m (N−m) a x = p_{m+1} (m+1) a,

so that

p_{m+1}/p_m = x (N−m)/(m+1).

Let a trap of the family emit from its rung n, at the rate ν₀, slowly enough to leave the ladder in balance. Then e_n = ν₀p_n, and two neighbours in the family have the ratio

e_{n+1}/e_n = x (N−n)/(n+1).

They cross where this ratio is 1:

kT = ħω / ln[(N−n)/(n+1)].

For N ≫ n ≫ 1 this becomes ħω/ln(N/n), the E_MN of the first route.

The prefactor follows by climbing from rung 0:

e_n = ν₀ p₀ xⁿ K_n, with K_n = product of (N−m)/(m+1) for m = 0 to n−1.

The logarithm of the product is a sum, which for N ≫ n ≫ 1 may be replaced by an integral:

ln K_n ≈ ∫₀ⁿ ln(N/m) dm = n [1 + ln(N/n)].

This is the ΔS/k of the first route, obtained here from rates.

The factor p₀ needs care. Since the probabilities add up to 1, p₀ = (1+x)^(−N), which depends on temperature but not on n. Write F(T) for all such common factors, ln F = φ(β) and β = 1/kT. A tangent to your Arrhenius plot at β₀ then gives

apparent activation energy = nħω − φ′(β₀),
ln(apparent prefactor) = ln K_n + φ(β₀) − β₀φ′(β₀).

Both shifts are the same for every trap if all tangents are taken at the same temperature. The slope of one quantity against the other is then unchanged, and so are the crossings, since F cancels from any ratio of rates at one temperature. A common factor T² drops out in the same way.

WHAT EACH ROUTE ASSUMES

Both routes assume one quantum ħω for all modes, at most one quantum from each, and the same N and ν₀ throughout the family. Both take N ≫ n ≫ 1 for the final formula.

The first route assumes in addition that the rate follows from a free energy of activation, that all choices of n modes count equally, and that this choice is the whole of ΔS. As carried out above, it uses Stirling's formula. It says nothing about the order or speed in which the quanta arrive.

The second route assumes that quanta are exchanged singly, that the exchange is fast compared with emission, and that a trap emits from rung n alone. It needs no activated rate law and, for the crossing of neighbours, no Stirling formula. The rate a may even differ from one pair of rungs to the next, because it cancels from the balance.

A MODEL FAMILY IN NUMBERS

Take assumed values: ħω = 30 meV, N = 200, and three traps with n = 8, 10 and 12. Their enthalpies are 240, 300 and 360 meV. These are parameters of a model, not properties of your absorber.

With n₀ = 10 the formula gives E_MN = 10.0 meV and a crossing at 116 K. The factor that measures the curvature is 0.033 at the ends of the family. With the full K_n in place of its approximation, the first and second traps cross at 116 K, the second and third at 124 K, and the first and third at 120 K. All three lie within a tenth of the predicted temperature. The single-trap temperature, at which e_n = ν₀ in the approximate form of the first route, is 87.1 K for the middle trap.

From the shallowest trap to the deepest, the prefactor grows by a factor of 1.11 × 10⁵. At 100 K the shallowest trap emits 10.1 times as fast as the deepest, whereas the Boltzmann factors alone would make that ratio 1.12 × 10⁶. At 150 K the ratio is 0.0971, so the order has reversed.

You can also run the formula backwards. Given ħω and the measured slope 1/E_MN,

N ≈ n₀ exp(ħω/E_MN).

For n₀ = ΔH₀/ħω, first add φ′(β₀) back to the apparent activation energy. In the model family, the line through the two end members has E_MN = 10.3 meV and returns N ≈ 182, within a tenth of the value put in. If you equated the measured slope with ΔS/(kΔH) = [1 + ln(N/n₀)]/ħω and solved for N, the result would be smaller by a factor e, namely 67.1. So equate the slope with ln(N/n₀)/ħω, and let the intercept take up the rest.

With best wishes,
Jonas